Dear Marta,

The conduction-band mass in your graded HgCdTe junction depends on position, so the order of mass and derivatives in the kinetic energy has to be chosen. The six problems below find what that choice does to the energy levels, and the last one treats a model of the junction.

Conventions. The motion is one-dimensional along z, in a single band with a smooth, positive mass m(z). A prime and ∂ both mean d/dz. An operator product acts on everything to its right. The envelope ψ vanishes at two hard walls, and V(z) is a bounded band-edge potential. The candidate kinetic energies are the von Roos operators

T = −(ħ²/4) [mᵃ ∂ mᵇ ∂ mᶜ + mᶜ ∂ mᵇ ∂ mᵃ], with a + b + c = −1,

where a, b and c are real exponents.


PROBLEM 1. Why a choice is needed

Show that −(ħ²/2m) ∂² is not symmetric when m varies, that T is symmetric, and that all the operators T coincide when m is constant.

Solution. Take two real envelopes φ and ψ that vanish at the walls. Since φψ″ − φ″ψ = (φψ′ − φ′ψ)′, one integration by parts gives

∫ (1/m)(φψ″ − φ″ψ) dz = ∫ (m′/m²)(φψ′ − φ′ψ) dz.

The boundary term is zero because φ and ψ vanish there. The right side is in general not zero, so (1/m)∂² is not symmetric.

For the first product in T, two integrations by parts give

∫ φ mᵃ ∂(mᵇ ∂(mᶜψ)) dz = −∫ (mᵃφ)′ mᵇ (mᶜψ)′ dz = ∫ ψ mᶜ ∂(mᵇ ∂(mᵃφ)) dz.

Moving the first product from ψ to φ therefore turns it into the second product, and the second turns into the first. Their sum is symmetric.

If m is constant, all powers of m combine into mᵃ⁺ᵇ⁺ᶜ = 1/m. Each product becomes (1/m)∂², and T = −(ħ²/2m)∂² for every choice of exponents. The constant-mass limit thus leaves two of the three exponents free.


PROBLEM 2. One product, written out

Write mᵃ ∂ mᵇ ∂ mᶜ ψ as the symmetric expression (ψ′/m)′ plus a remainder.

Solution. The inner derivative is

∂(mᶜψ) = mᶜψ′ + c mᶜ⁻¹m′ψ.

Multiply by mᵇ, differentiate again and multiply by mᵃ. With a + b + c = −1 the result is

ψ″/m + (b + 2c)(m′/m²)ψ′ + c [m″/m² + (b + c − 1) m′²/m³] ψ.

The constraint gives b + 2c = −1 + c − a and b + c − 1 = −(a + 2). The part −(m′/m²)ψ′ joins ψ″/m to form (ψ′/m)′, so that

mᵃ ∂ mᵇ ∂ mᶜ ψ = (ψ′/m)′ + (c − a)(m′/m²)ψ′ + c [m″/m² − (a + 2) m′²/m³] ψ.

The remainder contains a first-derivative term, which is odd under the exchange of a and c.


PROBLEM 3. The ordering becomes a potential

Show that T = −(ħ²/2) ∂(1/m)∂ + U(z), find U, and find the exponents for which U vanishes for every smooth mass profile.

Solution. Add the result of Problem 2 to the same expression with a and c exchanged. The first-derivative terms cancel. The coefficients of m′²/m³ add up to

−c(a + 2) − a(c + 2) = −2(ac + a + c).

Multiplication by −ħ²/4 gives

U = (ħ²/2) { −(a + c) m″/(2m²) + (ac + a + c) m′²/m³ }.

The constraint allows c to be eliminated through a + c = −(1 + b) and ac = −a(a + b + 1). This gives

U = (ħ²/2) { (1 + b) m″/(2m²) − [a(a + b + 1) + b + 1] m′²/m³ }.

So a change of ordering is equivalent to adding a local potential to the operator −(ħ²/2)∂(1/m)∂. A shorter form follows from (1/m)″ = −m″/m² + 2m′²/m³:

U = (ħ²/2) { ac m′²/m³ + ½(a + c)(1/m)″ }.

For a = c = 0, and hence b = −1, both terms vanish. Conversely, suppose that U = 0 for every smooth profile. At a point where m′ = 0 but m″ ≠ 0, this requires a + c = 0. At a point where m′ ≠ 0, it then requires ac = 0. Together the two conditions give a = c = 0.


PROBLEM 4. Stretching the grading

Let m(z) = M(z/L), where the shape M is fixed and L is the grading length. How does U depend on L? How does its net area ∫U dz depend on L, if m approaches a constant at each end and m′ goes to zero there?

Solution. Each derivative with respect to z brings a factor 1/L. Both m″ and m′² therefore carry 1/L², and

U(z) = L⁻² × (a function of z/L).

Doubling the grading length divides U by four at corresponding points.

In the area, the term with (1/m)″ integrates to the difference of (1/m)′ = −m′/m² between the two ends, which is zero. What remains is

∫U dz = (ħ²/2) ac ∫ (m′²/m³) dz.

The integrand scales as 1/L² and the width of the region as L, so the area scales as 1/L. If ac = 0, the area vanishes even where U itself does not: the positive and negative parts of U cancel.


PROBLEM 5. What a level can feel

Let H₀ = −(ħ²/2)∂(1/m)∂ + V have the levels E₁ ≤ E₂ ≤ … between the hard walls, and let H = H₀ + U.

(a) Bound the change of each level.
(b) Find the first-order change of a non-degenerate level with normalised density ρ = |ψ|².
(c) Turn (a) into a condition on L.

Solution.

(a) Let S_U be the largest value of |U|. For every normalised envelope,

⟨H₀⟩ − S_U ≤ ⟨H⟩ ≤ ⟨H₀⟩ + S_U.

The min-max theorem obtains the k-th level from these expectation values by a maximum over k-dimensional trial spaces followed by a minimum over the spaces. Both operations preserve the inequalities. Hence the k-th level moves by at most S_U, for every k and every bounded V.

(b) First-order perturbation theory gives δE = ∫Uρ dz. Since ρ vanishes at the walls, one integration by parts of the second term in U yields

δE = (ħ²/2) ∫ { ac (m′²/m³) ρ − ½(a + c)(1/m)′ρ′ } dz.

The first term weighs the density in the graded region, and the second weighs its slope there.

(c) Let m₀ be a reference mass and define E_L = ħ²/(2m₀L²). By Problem 4, S_U = S E_L, where the pure number S depends on the shape of the grading and on the exponents. No level moves by more than a tolerance ε if

L ≥ ħ √(S/(2m₀ε)).

This condition is sufficient. It does not say that a shorter grading must violate the tolerance.


PROBLEM 6. The graded HgCdTe junction

Represent the composition grading by the model mass

m(z) = m₀ exp[η tanh(z/L)], with m₀ = √(m₁m₂) and η = ½ ln(m₂/m₁).

The mass runs from m₁ far to the left to m₂ far to the right. I assume m₁ = 0.01 mₑ and m₂ = 0.04 mₑ, with mₑ the free-electron mass, and a grading length L = 10 nm. These are parameters of a model junction, and so the energies below belong to the model.

Compare three orderings (a, b, c):

A: (0, −1, 0)
B: (−1, 0, 0)
C: (−1/2, 0, −1/2)

Find U, its largest magnitude and its net area. Then find the lowest level for V = 0 between hard walls at z = ±3L, which is a further assumption of the model. Finally, find a grading length that keeps every level within 1 meV of its value in ordering A, whether B or C is used.

Solution.

Step 1: the potential. Write t = tanh(z/L), so that t′ = (1 − t²)/L and 1/m = e^(−ηt)/m₀. Differentiation gives

m′²/m³ = η²(1 − t²)² e^(−ηt)/(m₀L²),
(1/m)″ = (1 − t²) e^(−ηt) [η²(1 − t²) + 2ηt]/(m₀L²).

Insert both in the short form of Problem 3. The result is U = E_L u(t), with

u(t) = e^(−ηt)(1 − t²) { η²(1 − t²)[ac + ½(a + c)] + (a + c)ηt }.

For ordering A, u = 0. For B and C, a + c = −1, while ac = 0 for B and ac = 1/4 for C.

Step 2: the energy scale. The assumed masses give m₀ = 0.0200 mₑ and η = 0.693. With the assumed L, E_L = 19.0 meV.

Step 3: the largest magnitude. In both B and C, u has a positive maximum at t < 0 and a negative minimum at t > 0. A numerical search for these extrema gives:

Ordering B: maximum 0.305, minimum −0.315, so S = 0.315 and S_U = 6.01 meV.
Ordering C: maximum 0.351, minimum −0.241, so S = 0.351 and S_U = 6.69 meV.

By Problem 5(a), S_U is a ceiling for the shift of every level relative to ordering A.

Step 4: the net area. With dz = L dt/(1 − t²), the integral in Problem 4 becomes elementary:

∫ (m′²/m³) dz = (η²/(m₀L)) ∫₋₁¹ (1 − t²) e^(−ηt) dt = 4(η cosh η − sinh η)/(η m₀L).

The net area is therefore

∫U dz = 4ac E_L L (cosh η − sinh η/η).

It is zero for B and 32.0 meV·nm for C.

Step 5: the lowest level. Put y = z/L and w = m₀/m = e^(−ηt). The eigenvalue equation for E = εₙE_L, with εₙ a pure number, is

−d/dy (w dψ/dy) + uψ = εₙψ, with ψ = 0 at y = ±3.

On a grid of spacing h = 0.05 in y, central differences turn this into a symmetric matrix. Its diagonal entries are [w(y − h/2) + w(y + h/2)]/h² + u, and its entries between neighbours are −w/h², with w taken at their midpoint. The lowest eigenvalue gives:

Ordering A: E₁ = 5.5 meV.
Ordering B: E₁ changes by −1.8 meV.
Ordering C: E₁ changes by −1.0 meV.

Both changes lie below their ceilings from Step 3. Both are negative, so in this model B and C lower the level. Ordering B does so although its net area is zero: with ac = 0, the first-order change in Problem 5(b) comes from the slope of the density.

Ordering C also offers a check that does not use U. Its original operator gives the equation

−√w d²/dy² (√w ψ) = εₙψ.

Discretised directly on the same grid, it yields E₁ = 4.4 meV, compared with 4.4 meV from the operator with U.

Step 6: the grading length. Ordering C has the larger S, so it sets the condition in Problem 5(c). With ε = 1 meV,

L ≥ ħ √(S/(2m₀ε)) = 25.9 nm.

For your junction this means: if the mass follows the model profile with the assumed end values, a grading at least this long keeps every level within 1 meV of its value in ordering A, for B and for C. This holds for any bounded band-edge potential between the walls. At the assumed L of 10 nm the ceilings exceed this tolerance, so there the ordering has to be stated together with any calculated level.

Yours,
Henrik